# T-type hot-wire sensor with radiation loss

## Statement

A wire of length $L$, cross-section $A$, perimeter $P$ and thermal conductivity $k$ is Joule heated with total power $Q$ between two heat sinks. A fibre of length $l$, with $A_f$, $P_f$ and $k_f$ defined likewise, runs from the wire's midpoint to a third sink. Define

$$R_w=\frac{L}{kA},\qquad R_f=\frac{l}{k_fA_f},\qquad \beta=\frac L2\sqrt{\frac{hP}{kA}},\qquad \gamma=l\sqrt{\frac{h_fP_f}{k_fA_f}},$$

where $h$ and $h_f$ are the radiative loss coefficients of wire and fibre. Let $R_s$ be the temperature rise of the midpoint divided by the heat flow that enters the fibre there. The wire is described by three thermal resistances:

$$D=\frac{R_w}{4\beta^2}\left(1-\frac{\tanh\beta}{\beta}\right),\qquad M=\frac{R_w}{4\beta^2}\left(1-\frac1{\cosh\beta}\right),\qquad R_m=\frac{R_w\tanh\beta}{4\beta}.$$

**1. Mean rise.** The temperature rise averaged over the wire is

$$\Delta T=Q\left[D-\frac{M^2}{R_s+R_m}\right],\qquad R_s=R_f\,\frac{\tanh\gamma}{\gamma}.$$

**2. Sensitivity.** At fixed $Q$ and fixed wire, $\partial\Delta T/\partial\ln R_s$ is greatest at $R_s=R_m$, where it equals $QM^2/(4R_m)$.

**3. Limit without radiation.** For $\beta\to0$ and $\gamma\to0$,

$$\Delta T=\frac{QR_w}{12}\left[1-\frac{3/4}{1+4R_s/R_w}\right],\qquad R_s=R_f,$$

and the greatest sensitivity is $QR_w/64$, at $R_s=R_w/4$.

## Premises

- The state is steady, and temperature varies only along the wire and along the fibre.
- Conductivities and cross-sections are uniform. The wire is heated uniformly, with power $Q/L$ per length; the fibre is not heated.
- All sinks and the surrounding enclosure are at $T_0$. The rise is $\vartheta=T-T_0$.
- There is no gas. Each surface is grey and exchanges radiation with the enclosure alone, with net flux $\varepsilon\sigma(T^4-T_0^4)$. The linear term in $\vartheta$ is kept, so the flux is $h\vartheta$ with $h=4\varepsilon\sigma T_0^3$, and likewise for $h_f$.
- The joint occupies one point of the wire and has no temperature drop.

## Proof

### Heat balance of the wire

The heat flow in the direction of increasing $x$ is $-kA\,d\vartheta/dx$. In a slice $dx$ away from the joint, the generated power $Q\,dx/L$ equals the net conduction out of the slice, $-kA\,\vartheta''dx$, plus the radiated power $hP\vartheta\,dx$. Hence

$$kA\frac{d^2\vartheta}{dx^2}-hP\vartheta+\frac QL=0 .$$

Both halves of the wire obey this equation with the same end values: zero at the sink and $\vartheta_m$ at the midpoint. These values fix the solution, so the two profiles are mirror images and one half suffices. Let $s=2x/L$ run from 0 at the sink to 1 at the midpoint. Multiplication by $L^2/(4kA)$ gives

$$\frac{d^2\vartheta}{ds^2}-\beta^2\vartheta=-\frac{QR_w}{4},\qquad \vartheta(0)=0 .$$

Each half delivers the heat flow $-(2/R_w)\,d\vartheta/ds$ to the midpoint. Together they supply the flow $q$ into the fibre:

$$q=-\frac4{R_w}\left.\frac{d\vartheta}{ds}\right|_{s=1}.$$

### Separation into two profiles

The problem is linear, so write $\vartheta=Qf(s)-q\,g(s)$, where

$$f''-\beta^2f=-\frac{R_w}4,\quad f(0)=0,\quad f'(1)=0;$$

$$g''-\beta^2g=0,\quad g(0)=0,\quad g'(1)=\frac{R_w}4 .$$

Here $f$ describes the heated wire without a fibre, and $g$ the cooling caused by unit heat extraction at the midpoint. The solutions are

$$f=\frac{R_w}{4\beta^2}\left[1-\frac{\cosh\beta(1-s)}{\cosh\beta}\right],\qquad g=\frac{R_w}{4\beta}\,\frac{\sinh\beta s}{\cosh\beta}.$$

Their midpoint values are $f(1)=M$ and $g(1)=R_m$. Their averages over the half wire, which are also the averages over the whole wire, are

$$\int_0^1 f\,ds=\frac{R_w}{4\beta^2}\left(1-\frac{\tanh\beta}\beta\right)=D,$$

$$\int_0^1 g\,ds=\frac{R_w}{4\beta^2}\,\frac{\cosh\beta-1}{\cosh\beta}=M .$$

The same $M$ thus gives the midpoint rise per unit of distributed heating and the fall of the mean per unit of heat extracted at the midpoint.

### Coupling to the fibre

At the midpoint the wire requires $\vartheta_m=QM-qR_m$, and the definition of $R_s$ requires $\vartheta_m=qR_s$. Therefore

$$q=\frac{QM}{R_s+R_m}.$$

The mean rise is $\Delta T=QD-qM$. Inserting $q$ gives the first formula of part 1. Solved for the fibre's resistance, it reads

$$R_s=\frac{M^2}{D-\Delta T/Q}-R_m .$$

### Input resistance of the fibre

Let $y$ be the distance from the joint divided by $l$. The heat balance without a source is $d^2\vartheta/dy^2=\gamma^2\vartheta$, with $\vartheta=\vartheta_m$ at $y=0$ and $\vartheta=0$ at $y=1$. Its solution is

$$\vartheta=\vartheta_m\frac{\sinh\gamma(1-y)}{\sinh\gamma}.$$

The flow into the fibre is

$$q=-\frac1{R_f}\left.\frac{d\vartheta}{dy}\right|_{y=0}=\frac{\vartheta_m}{R_f}\,\gamma\coth\gamma ,$$

so $R_s=\vartheta_m/q=R_f\tanh\gamma/\gamma$. This completes part 1.

### Greatest sensitivity

Since $\partial/\partial\ln R_s=R_s\,\partial/\partial R_s$,

$$\frac{\partial\Delta T}{\partial\ln R_s}=\frac{QM^2R_s}{(R_s+R_m)^2}
=\frac{QM^2}{4R_m}\left[1-\left(\frac{R_s-R_m}{R_s+R_m}\right)^2\right].$$

The square is non-negative and vanishes only at $R_s=R_m$, which proves part 2. At this point $\vartheta_m=QM/2$: the fibre halves the midpoint rise of the bare wire.

### Limit without radiation

For small $\beta$, $\tanh\beta/\beta=1-\beta^2/3+\dots$ and $1/\cosh\beta=1-\beta^2/2+\dots$, so

$$D\to\frac{R_w}{12},\qquad M\to\frac{R_w}8,\qquad R_m\to\frac{R_w}4 .$$

Similarly $R_s\to R_f$ for $\gamma\to0$. Part 1 becomes

$$\Delta T=Q\left[\frac{R_w}{12}-\frac{R_w^2/64}{R_s+R_w/4}\right]
=QR_w\left[\frac1{12}-\frac{1/16}{1+4R_s/R_w}\right],$$

which is the formula of part 3. The greatest sensitivity becomes $Q(R_w/8)^2/R_w=QR_w/64$. As $R_s$ grows from zero without bound, the mean rise grows from $QR_w/48$ towards $QR_w/12$.

## Numerical illustration

Consider a model of a platinum wire with a silicon carbide fibre, both of circular cross-section. The conductivities and emissivities are assumed parameters, so the results belong to the model.

| Quantity | Wire | Fibre |
|---|---|---|
| Length (mm) | 10 | 2 |
| Diameter (µm) | 10 | 10 |
| Assumed conductivity (W/(m K)) | 70 | 50 |
| Assumed emissivity | 0.1 | 0.9 |

The sinks and enclosure are at 300 K and the heating power is 0.05 mW. For a circular section $P/A=4/d$, where $d$ is the diameter.

**Loss parameters.** The coefficients are $h=$ 0.612 W/(m² K) and $h_f=$ 5.51 W/(m² K), which give $\beta=$ 0.296 and $\gamma=$ 0.420.

**Resistances.** The wire has $R_w=$ 1.82 × 10⁶ K/W and $R_m=$ 4.42 × 10⁵ K/W. The fibre has $R_f=$ 5.09 × 10⁵ K/W, which radiation lowers to $R_s=$ 4.81 × 10⁵ K/W.

**Mean rise and sensitivity.** Part 1 gives $\Delta T=$ 4.72 K. The sensitivity $\partial\Delta T/\partial\ln R_s$ is 1.36 K, against a greatest value of 1.36 K at $R_s=R_m$.

**Effect of ignoring radiation.** Suppose this $\Delta T$ is evaluated with the limits $D=R_w/12$, $M=R_w/8$ and $R_m=R_w/4$. The apparent fibre resistance is then

$$R_0=\frac{R_w^2/64}{R_w/12-\Delta T/Q}-\frac{R_w}4,$$

or 4.48 × 10⁵ K/W. The apparent conductivity $l/(A_fR_0)$ is 56.8 W/(m K), which exceeds the assumed fibre conductivity by 14 %. In this model, ignoring radiation makes the fibre appear too conductive.